# Current partition, saturation and transconductance in an n-channel IGBT

An n-channel insulated-gate bipolar transistor (IGBT) can be drawn as a MOSFET that feeds the base of a PNP transistor. Seven problems build this model and apply it to a 4H-SiC device. At each **Predict** mark, cover the lines below and commit to an answer before reading on.

**Structure and names.** From back to front the device has a p⁺ collector layer, an n-type drift region, and a p body that holds an n⁺ source. The gate controls an electron channel across the body. The front metal is the emitter terminal and touches both source and body. For the internal PNP the names cross over:

| Part of the IGBT | Role in the PNP |
|---|---|
| p⁺ collector layer | emitter |
| n drift region | base |
| p body | collector |

**Conventions.** Voltages are measured from the emitter terminal. The collector current $I_C$ is positive when it enters the collector terminal, and all partial currents are counted positive in the same direction through the device.

**Premises.** The device is in steady state. Electrons enter the base through the channel only. Avalanche multiplication, thermal generation and injection from the source straight into the body are left out. Holes that reach the body leave through the emitter metal.

## Problem 1. Divide the current

Let $I_{MOS}$ be the channel current and $I_p$ the hole current collected by the body. The common-base current gain of the PNP is defined as

$$\alpha_{PNP}=\frac{I_p}{I_C},\qquad 0\le\alpha_{PNP}<1 .$$

Find $I_C$ and $I_p$ in terms of $I_{MOS}$.

### Solution

**Predict.** Which terminal current of the PNP is the channel current: emitter, base or collector?

It is the base current, because the channel delivers electrons to the n drift region. The PNP's emitter current is the whole of $I_C$, since the p⁺ layer is the IGBT's connection to its collector terminal.

The emitter metal takes up both partial currents, and in steady state their sum equals the current that enters at the back:

$$I_C=I_{MOS}+I_p .$$

**Predict.** The unknown $I_p$ is itself a fraction of the unknown $I_C$. Will the result contain $1+\alpha_{PNP}$ or $1/(1-\alpha_{PNP})$?

Insert $I_p=\alpha_{PNP}I_C$ and collect the terms in $I_C$:

$$(1-\alpha_{PNP})I_C=I_{MOS}.$$

Hence

$$\boxed{I_C=\frac{I_{MOS}}{1-\alpha_{PNP}}},\qquad I_p=\frac{\alpha_{PNP}}{1-\alpha_{PNP}}\,I_{MOS}.$$

For $\alpha_{PNP}=0$ the collector current is the channel current. Raising $\alpha_{PNP}$ from 1/2 to 3/4 at fixed channel current raises the multiplier from 2 to 4, so $I_C$ doubles.

## Problem 2. Follow the channel electrons

Split the gain into two steps. The injection efficiency $\gamma_E$ is the fraction of $I_C$ carried by holes where the p⁺ layer meets the base. The transport factor $\alpha_T$ is the fraction of this injected hole current that reaches the body. Show that $\alpha_{PNP}=\gamma_E\alpha_T$, and recover Problem 1 by asking where the channel electrons end up.

### Solution

The injected hole current is $\gamma_EI_C$. Of this, the part $\alpha_T\gamma_EI_C$ arrives at the body. Division by $I_C$ gives

$$\alpha_{PNP}=\gamma_E\alpha_T .$$

**Predict.** An electron that has entered the base has two possible fates in this model. Name them.

It can recombine with a hole in the base, or it can cross the back junction into the p⁺ layer.

The holes lost on the way through the base measure the recombination current:

$$I_{rec}=\gamma_E(1-\alpha_T)I_C .$$

At the back junction, the part of $I_C$ that holes do not carry is carried by electrons:

$$I_{n,back}=(1-\gamma_E)I_C .$$

In steady state the channel replaces both losses:

$$I_{MOS}=I_{rec}+I_{n,back}=(1-\gamma_E\alpha_T)I_C=(1-\alpha_{PNP})I_C .$$

This is the partition law again. The factor $1-\alpha_{PNP}$ is now visible as the electron current that the channel must supply per unit of collector current.

## Problem 3. Find the channel current

The channel has length $L_{ch}$, total width $Z$, inversion-layer mobility $\mu_{ni}$ and gate capacitance per area $C_{ox}$. Let $V(y)$ be the channel voltage at distance $y$ from the source, with $V(0)=0$ and $V(L_{ch})=V_D$. Use the gradual-channel model: the mobile charge per area has magnitude

$$Q_n(y)=C_{ox}\,[V_G-V_T-V(y)],$$

the threshold voltage $V_T$ and the mobility are constant along the channel, and the electrons drift. Find $I_{MOS}$ for $0\le V_D\le V_G-V_T$.

### Solution

The drift current through a cross-section of the channel is width times charge per area times mobility times field:

$$I_{MOS}=Z\mu_{ni}C_{ox}\,[V_G-V_T-V]\,\frac{dV}{dy}.$$

**Predict.** Both $V$ and $dV/dy$ vary along the channel. Which quantity does not, so that the equation can be integrated at once?

The current itself. No carriers are lost inside the channel, so $I_{MOS}$ has the same value at every $y$. Multiply by $dy$ and integrate from source to drain end:

$$I_{MOS}L_{ch}=Z\mu_{ni}C_{ox}\int_0^{V_D}(V_G-V_T-V)\,dV .$$

With the abbreviation

$$k=\frac{\mu_{ni}C_{ox}Z}{L_{ch}}$$

the result is

$$I_{MOS}=k\left[(V_G-V_T)V_D-\frac{V_D^2}{2}\right].$$

## Problem 4. Saturate the channel, then the IGBT

Find the largest channel current at fixed $V_G>V_T$ and the corresponding collector current. Take the channel length as fixed after pinch-off.

### Solution

**Predict.** At what drain voltage does the mobile charge at the drain end reach zero? Is the current also zero there?

The charge at the drain end is proportional to $V_G-V_T-V_D$, so it vanishes at $V_D=V_G-V_T$. To see what the current does, differentiate the result of Problem 3:

$$\frac{\partial I_{MOS}}{\partial V_D}=k\,(V_G-V_T-V_D).$$

The slope is positive below pinch-off and zero at pinch-off. The current therefore reaches its maximum there:

$$I_{MOS,sat}=\frac{k}{2}(V_G-V_T)^2 .$$

If $V_D$ is raised further, the pinched-off end of the channel stays at the voltage $V_G-V_T$, and the excess voltage falls between this point and the drain. With fixed $L_{ch}$ the integral of Problem 3 keeps its upper limit $V_G-V_T$, and the channel current stays constant.

**Predict.** The PNP has a base current that no longer changes. What has to be done to obtain $I_{C,sat}$?

Apply the partition law to the saturated channel current:

$$\boxed{I_{C,sat}=\frac{\mu_{ni}C_{ox}Z}{2L_{ch}(1-\alpha_{PNP})}\,(V_G-V_T)^2}$$

For constant $\alpha_{PNP}$, the channel sets the dependence on gate voltage, and the PNP multiplies the current by $1/(1-\alpha_{PNP})$.

## Problem 5. Differentiate with respect to the gate

The transconductance in saturation is $g_m=\partial I_{C,sat}/\partial V_G$ at fixed collector voltage. Find it for an $\alpha_{PNP}$ that does not depend on $V_G$ or $I_C$. Then express it through the collector current.

### Solution

**Predict.** Does the PNP multiply the transconductance by the same factor as the current, or by its square?

With constant $\alpha_{PNP}$ the factor $1/(1-\alpha_{PNP})$ passes through the derivative unchanged, so it appears once:

$$\boxed{g_m=\frac{\mu_{ni}C_{ox}Z}{L_{ch}(1-\alpha_{PNP})}\,(V_G-V_T)}$$

Dividing by $I_{C,sat}$ removes the gain altogether:

$$g_m=\frac{2I_{C,sat}}{V_G-V_T}.$$

Eliminating the gate voltage instead gives

$$g_m=\sqrt{\frac{2k\,I_{C,sat}}{1-\alpha_{PNP}}}.$$

Two devices with equal $k$ and equal collector current can thus differ in transconductance: the one with the larger $\alpha_{PNP}$ has the larger $g_m$.

## Problem 6. Let the gain move

Problem 5 held $\alpha_{PNP}$ constant. Consider two changes to that premise, with the channel saturated in both.

1. The gain depends on the collector current, $\alpha_{PNP}(I_C)$. Find $g_m$.
2. The gain depends on the collector voltage, $\alpha_{PNP}(V_{CE})$. Find the output conductance $g_o=\partial I_C/\partial V_{CE}$ at fixed $V_G$.

### Solution

**Part 1.** The partition law still holds at each operating point:

$$I_C\,[1-\alpha_{PNP}(I_C)]=I_{MOS,sat}(V_G).$$

**Predict.** Suppose the gain falls as the current rises. Will $g_m$ be larger or smaller than the formula of Problem 5 gives with the local value of $\alpha_{PNP}$?

Differentiate both sides with respect to $V_G$, using the product rule on the left:

$$\left[1-\alpha_{PNP}-I_C\frac{d\alpha_{PNP}}{dI_C}\right]g_m=k(V_G-V_T).$$

For a positive bracket,

$$g_m=\frac{k(V_G-V_T)}{1-\alpha_{PNP}-I_C\,d\alpha_{PNP}/dI_C}.$$

A falling gain has a negative derivative. This enlarges the denominator, so $g_m$ is smaller. The formula for $I_{C,sat}$ keeps its form, provided that $\alpha_{PNP}$ is taken at the operating point.

**Part 2.** Now the numerator of $I_C=I_{MOS,sat}/(1-\alpha_{PNP})$ is fixed, and the denominator moves:

$$g_o=\frac{I_{MOS,sat}}{(1-\alpha_{PNP})^2}\frac{d\alpha_{PNP}}{dV_{CE}}=\frac{I_C}{1-\alpha_{PNP}}\frac{d\alpha_{PNP}}{dV_{CE}}.$$

A perfectly flat channel current therefore does not guarantee a flat collector current. If the gain rises with collector voltage, so does $I_C$.

## Problem 7. Apply the model to a 4H-SiC n-IGBT

A 4H-SiC n-IGBT has a channel mobility of 20 cm²/(V s) and is driven with $V_G$ = 15 V. The remaining device parameters are assumed:

| Assumed parameter | Value |
|---|---|
| relative permittivity of the gate dielectric, $\varepsilon_r$ | 3.9 |
| dielectric thickness, $t_{ox}$ | 50 nm |
| channel length, $L_{ch}$ | 800 nm |
| total channel width, $Z$ | 100 cm |
| threshold voltage, $V_T$ | 7 V |
| injection efficiency, $\gamma_E$ | 0.8 |
| transport factor, $\alpha_T$ | 0.5 |

The results below belong to this model device.

1. Find the saturated channel current, the collector current and the transconductance.
2. Check the electron balance of Problem 2.
3. Find a collector voltage that is sufficient for saturation.
4. See what a moving gain does to the slopes.
5. Find the gate voltage that limits the saturation current to 50 A.

### Solution

**Part 1: currents and transconductance.** The dielectric acts as a parallel-plate capacitor, $C_{ox}=\varepsilon_r\varepsilon_0/t_{ox}$. This gives

- $\mu_{ni}C_{ox}$ = 1.38 × 10⁻⁶ A/V²,
- $k=\mu_{ni}C_{ox}Z/L_{ch}$ = 1.73 A/V².

With $V_G-V_T$ = 8.00 V, the saturated channel current is

$I_{MOS,sat}=k(V_G-V_T)^2/2$ = 55.3 A.

**Predict.** The gain is $\alpha_{PNP}=\gamma_E\alpha_T$ = 0.400. At the emitter metal, which is larger: the electron current or the hole current?

Their ratio is $I_p/I_{MOS}=\alpha_{PNP}/(1-\alpha_{PNP})$, which is below 1 when $\alpha_{PNP}<1/2$. The electron current is larger here. The partition law gives

- $I_{C,sat}$ = 92.1 A,
- $I_p$ = 36.8 A.

The transconductance of the channel alone is $k(V_G-V_T)$ = 13.8 A/V. Division by $1-\alpha_{PNP}$ gives, for constant gain,

$g_m$ = 23.0 A/V.

Both the current and the transconductance have been multiplied by 1.67.

**Part 2: electron balance.** The back junction takes $(1-\gamma_E)I_C$ = 18.4 A of electron current, and recombination in the base takes $\gamma_E(1-\alpha_T)I_C$ = 36.8 A. Their sum is 55.3 A, the channel current of Part 1.

**Part 3: a sufficient collector voltage.** Place the drain of the MOSFET at the edge of the undepleted base. The collector voltage then has three parts:

$$V_{CE}=V_D+V_j+V_r .$$

Here $V_j$ is the separation of the electron and hole quasi-Fermi levels at the back junction, divided by $q$. The term $V_r$ collects the other drops between drain and collector terminal. Assume that it is at most 3 V for currents up to $I_{C,sat}$.

**Predict.** Can the band gap bound $V_j$ even if the carrier densities at the junction are unknown?

It can if the carriers there are non-degenerate. Boltzmann statistics with effective densities of states $N_c$ and $N_v$ gives

$$qV_j=E_g+k_BT\ln\frac{np}{N_cN_v}.$$

For $n<N_c$ and $p<N_v$ the logarithm is negative, so $V_j<E_g/q$. The compiled band gap of 4H-SiC is 3.26 eV (Deguchi 2016). Saturation requires $V_D\ge V_G-V_T$, and this is ensured by

$$V_{CE}\ge (V_G-V_T)+V_{r,max}+\frac{E_g}{q}.$$

The right-hand side is 14.3 V. This is a sufficient value within the model; a smaller voltage may also saturate the channel, because $V_j$ has been replaced by its upper bound.

**Part 4: moving gain.** Keep the same $\alpha_{PNP}$ at the operating point, but let it fall with current at an assumed rate of 0.001 per ampere. Problem 6 then gives

$$g_m=\frac{k(V_G-V_T)}{1-\alpha_{PNP}+I_C\,|d\alpha_{PNP}/dI_C|},$$

which equals 20.0 A/V, less than the constant-gain value in Part 1.

Separately, let the gain depend on collector voltage alone and rise at an assumed rate of 0.0002 per volt. The output conductance at the operating point is then $g_o$ = 0.0307 A/V.

**Part 5: limiting the current.** Return to constant gain.

**Predict.** To halve the saturation current, must the overdrive $V_G-V_T$ be halved?

No. The current follows the square of the overdrive, so halving the current requires the overdrive to be divided by $\sqrt2$. For a chosen limit $I_{lim}$, solve the saturation formula for the gate voltage and take the root above threshold:

$$V_G=V_T+\sqrt{\frac{2(1-\alpha_{PNP})I_{lim}}{k}} .$$

For the limit of 50 A this gives $V_G$ = 12.9 V. Leaving out the PNP, by setting $\alpha_{PNP}=0$ in this formula, would give 14.6 V. At that higher gate voltage the model IGBT would carry 83.3 A, above the intended limit by the factor $1/(1-\alpha_{PNP})$.